\section*{Standard Gibbs energy of HF removing boron oxide at 500 K}

\section*{Question}

I am studying a thermal etch of tungsten. The metal surface is oxidised to WO$_3$, BCl$_3$ converts the oxide surface to B$_2$O$_3$, and HF then removes the B$_2$O$_3$ as BF$_3$ and water vapour. My exercise asks me to show from tabulated data that this last step has a negative standard Gibbs energy at 500 K.

I have formation enthalpies, standard entropies and heat capacities, but all of them are for 298.15 K. The formation enthalpies give me a reaction enthalpy of about $-84$ kJ/mol. However, the reaction entropy is also negative, so heating works against me. How do I get to 500 K properly, and how sure can I be of the sign? Also, the reactor runs at about 0.1 Torr, not at 1 bar. Does the standard value still tell me anything?

\section*{Answer}

The data at 298.15 K are enough, because heat capacities carry both the enthalpy and the entropy to 500 K. The pressure needs a separate step, since a standard Gibbs energy refers to 1 bar for every gas.

\subsection*{The balanced reaction and the data}

Write the reaction as $a\,$B$_2$O$_3+b\,$HF $\to c\,$BF$_3+d\,$H$_2$O. Boron requires $c=2a$, oxygen $d=3a$, fluorine $b=3c$ and hydrogen $b=2d$. With $a=1$ the first three give $c=2$, $d=3$, $b=6$, and the hydrogen condition $6=6$ is then satisfied:
\begin{equation}
\mathrm{B_2O_3(s)+6\,HF(g)\to 2\,BF_3(g)+3\,H_2O(g)} .
\end{equation}
All reaction quantities below are per mole of this equation, that is, per mole of B$_2$O$_3$. The solid is taken as crystalline and the gases as ideal, each at $p^\circ=1$ bar. The rounded table values at $T_0=298.15$ K are

\begin{center}
\begin{tabular}{lrrr}
 & $\Delta_f H^\circ$ & $S^\circ$ & $C_p^\circ$ \\
 & kJ/mol & J/(mol K) & J/(mol K) \\
B$_2$O$_3$(s) & $-1273.50$ & 53.97 & 62.80 \\
HF(g) & $-273.30$ & 173.78 & 29.14 \\
BF$_3$(g) & $-1136.00$ & 254.42 & 50.50 \\
H$_2$O(g) & $-241.83$ & 188.84 & 33.60
\end{tabular}
\end{center}

Use the water \emph{vapour} entry, because vapour is what the reaction produces.

\subsection*{Reaction quantities at 298.15 K}

Imagine taking the reactants apart into their elements and building the products from them. The first stage costs minus the formation enthalpies of the reactants, and the second gives those of the products. Both stages involve the same elements in the same amounts, because the equation is balanced. Hence
\begin{align}
\Delta H_0 &= [2(-1136.00)+3(-241.83)]-[-1273.50+6(-273.30)] \nonumber\\
&= -2997.49-(-2913.30) = -84.19\ \text{kJ/mol}.
\end{align}
The tabulated entropies are absolute values for the substances themselves. The reaction entropy is therefore the sum for the products minus the sum for the reactants, and no entropies of the elements are needed:
\begin{align}
\Delta S_0 &= [2(254.42)+3(188.84)]-[53.97+6(173.78)] \nonumber\\
&= 1075.36-1096.65=-21.29\ \text{J/(mol K)}.
\end{align}
The heat capacities combine in the same way:
\begin{align}
\Delta C_p &= [2(50.50)+3(33.60)]-[62.80+6(29.14)] \nonumber\\
&=201.80-237.64=-35.84\ \text{J/(mol K)}.
\end{align}
You are right about the entropy. The cause is the solid, not the gases. Although six moles of gas become five, the gases alone give $1075.36-6(173.78)=+32.68$ J/(mol K), because BF$_3$ and H$_2$O have higher molar entropies than HF. Consuming the solid takes away its 53.97 J/(mol K), which makes the total negative.

\subsection*{From 298.15 K to 500 K}

At constant pressure each substance obeys $dH=C_p\,dT$ and $dS=(C_p/T)\,dT$. Taking products minus reactants and integrating gives
\begin{equation}
\Delta H^\circ(T)=\Delta H_0+\int_{T_0}^{T}\Delta C_p\,dt,\qquad
\Delta S^\circ(T)=\Delta S_0+\int_{T_0}^{T}\frac{\Delta C_p}{t}\,dt .
\end{equation}
No phase-change terms are needed: B$_2$O$_3$ remains solid over this range, and water is treated as an ideal vapour throughout. If $\Delta C_p$ is held constant, the integrals are $\Delta C_p(T-T_0)$ and $\Delta C_p\ln(T/T_0)$. At $T=500$ K, $T-T_0=201.85$ K and $\ln(T/T_0)=0.5170$, so
\begin{align}
\Delta H^\circ &= -84.19+\frac{(-35.84)(201.85)}{1000}=-91.42\ \text{kJ/mol},\\
\Delta S^\circ &= -21.29+(-35.84)(0.5170)=-39.82\ \text{J/(mol K)}.
\end{align}
The division by 1000 converts J to kJ. The Gibbs energy follows from $\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ$:
\begin{equation}
\Delta G^\circ(500\ \text{K})=-91.42+19.91=-71.51\ \text{kJ/mol},
\end{equation}
or $-17.1$ kcal/mol. This is the negative value you were asked to show. The last digits are not firm. With temperature-dependent heat capacities $\Delta H^\circ$ moves by about 0.3 to 0.6 kJ/mol, $\Delta S^\circ$ by about 0.6 to 1.5 J/(mol K) and $\Delta G^\circ$ by about 0.1 kJ/mol. The JANAF formation enthalpies, which differ mainly for HF and B$_2$O$_3$, make $\Delta G^\circ$ about 5 kJ/mol more negative. The entropy term opposes the reaction by about 20 kJ/mol, but the enthalpy term is more than four times as large.

Under standard conditions heating does weaken the drive, as you suspected: $\Delta G^\circ$ is $-77.84$ kJ/mol at 298.15 K. This agrees with $d\Delta G^\circ/dT=-\Delta S^\circ$, which is positive here.

\subsection*{Does the constant heat capacity matter?}

Let $\Delta C_p$ depend on temperature and put both integrals into $\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ$:
\begin{equation}
\Delta G^\circ(T)=\Delta H_0-T\Delta S_0-\int_{T_0}^{T}\Delta C_p(t)\left(\frac{T}{t}-1\right)dt .
\end{equation}
The factor in brackets is positive for $t<T$, so the integral depends on a weighted average of $\Delta C_p$. The total weight is
\begin{equation}
\int_{T_0}^{T}\left(\frac{T}{t}-1\right)dt=T\ln\frac{T}{T_0}-(T-T_0)\approx 56.7\ \text{K}.
\end{equation}
With $\Delta C_p=-35.84$ J/(mol K), the last term of $\Delta G^\circ$ is $+2.03$ kJ/mol. It moves the result from $-73.54$ to $-71.51$ kJ/mol. To reverse the sign, the weighted average of $\Delta C_p$ would have to be about 36 times as large, with the same sign.

The solid's heat capacity rises to roughly 88 J/(mol K) at 500 K. Even if it had that value over the whole range, with the gas values unchanged, $\Delta G^\circ$ would rise by only $(88-62.8)(56.7)/1000\approx1.4$ kJ/mol.

\subsection*{Does data error matter?}

Suppose every formation enthalpy is wrong by 2 kJ/mol and every entropy by 0.5 J/(mol K), with each error acting against the result. These are chosen allowances, not quoted uncertainties. The coefficients add up to $1+6+2+3=12$, so the total error is
\begin{equation}
12\left[2.0+\frac{(500)(0.5)}{1000}\right]=27.0\ \text{kJ/mol}.
\end{equation}
The standard Gibbs energy would still be about $-44.5$ kJ/mol. Its sign is therefore secure within these allowances.

\subsection*{What changes at 0.1 Torr}

An ideal gas at partial pressure $p_i$ has chemical potential $\mu_i=\mu_i^\circ+RT\ln(p_i/p^\circ)$. Adding these terms with the reaction coefficients gives
\begin{equation}
\Delta G=\Delta G^\circ+RT\ln Q,\qquad
Q=\frac{(p_{\mathrm{BF_3}}/p^\circ)^2(p_{\mathrm{H_2O}}/p^\circ)^3}{(p_{\mathrm{HF}}/p^\circ)^6}.
\end{equation}
The pure solid contributes no pressure factor. At 500 K, $RT=4.157$ kJ/mol.

First let all three gases have the same pressure $p=0.1$ Torr, so that $p/p^\circ=1.333\times10^{-4}$. The powers combine to $5-6=-1$, which leaves $Q=p^\circ/p$:
\begin{equation}
\Delta G=-71.5+4.157\ln\frac{1}{1.333\times10^{-4}}=-34.4\ \text{kJ/mol}.
\end{equation}
Low pressure alone thus removes about half of the drive, because the reaction reduces the number of gas molecules.

Now keep HF at 0.1 Torr, but let gas flow hold each product at 1\,\% of the HF pressure. This multiplies $Q$ by $(0.01)^{2+3}=10^{-10}$:
\begin{equation}
\Delta G=-34.4+4.157\ln(10^{-10})=-130.1\ \text{kJ/mol}.
\end{equation}
Removing the products more than makes up for the low pressure. It also reverses the effect of heating: at fixed partial pressures $d\Delta G/dT=-\Delta S^\circ+R\ln Q$, which is about $39.82-117.26=-77.4$ J/(mol K) here at 500 K.

\subsection*{If the gas is not replaced}

Suppose that this is the only reaction that occurs. For a closed gas over excess B$_2$O$_3$, start with one mole of HF and let $\xi$ moles of the solid react. The gas then contains $1-6\xi$ moles of HF, $2\xi$ of BF$_3$ and $3\xi$ of H$_2$O, or $1-\xi$ moles in all. Each partial pressure is the mole fraction times the total pressure $p$. Equilibrium means $\Delta G=0$, so $Q=K$:
\begin{equation}
\frac{(2\xi)^2(3\xi)^3(1-\xi)}{(1-6\xi)^6}\,\frac{p^\circ}{p}=K
=e^{-\Delta G^\circ/RT}\approx3.0\times10^7 .
\end{equation}
At a total pressure of 0.1 Torr, the numerical solution gives $6\xi=0.891$: 89.1\,\% of the HF is used. At 0.01 Torr and the same temperature the figure is 84.6\,\%.

The change is small because of the sixth power. Near full conversion the numerator is almost constant, so the unused fraction $h=1-6\xi$ varies approximately as $p^{-1/6}$. A tenfold fall in pressure should then multiply $h$ by about 1.47. The numerical values, 10.9\,\% and 15.4\,\%, give a factor of 1.41. The difference arises because the product amounts are not quite constant.

\subsection*{How this compares with a real etch}

The calculation so far assumes a bulk crystal. A real conversion layer may be glassy, and it may be very thin. These two effects are estimated separately here.

The glass has a higher Gibbs energy than the crystal. With a rough enthalpy excess of 18 kJ/mol and an entropy excess of 25 J/(mol K), the difference at 500 K is $18-12.5=5.5$ kJ/mol. Since the glass is a reactant, $\Delta G$ becomes \emph{more} negative by this amount.

Removing a thin film also changes the surface energy. Let the newly exposed surface cost an extra $\gamma$ per unit area. A film of thickness $d$ contains $d/V_m$ moles per unit area, where $V_m$ is its molar volume, so the cost per mole, averaged over the whole film, is $\gamma V_m/d$. For a crystalline film with a density of about 2.5 g/cm$^3$, $V_m=27.8$ cm$^3$/mol. With a rough $\gamma=0.5$ J/m$^2$ and $d=1$ nm,
\begin{equation}
\frac{\gamma V_m}{d}=\frac{(0.5)(27.8\times10^{-6})}{10^{-9}}\ \text{J/mol}=13.9\ \text{kJ/mol}.
\end{equation}

Adding this penalty and the full data allowance to the equal-pressure case gives $-34.4+27.0+13.9=+6.5$ kJ/mol. The sign for a 1 nm film is therefore not guaranteed there, although the central estimate for the film as a whole is favourable. With the products held at 1\,\%, the same additions leave $-89.2$ kJ/mol, so the sign is secure within these allowances.

The average hides where the cost falls. Removing an upper layer only exposes more B$_2$O$_3$, so the penalty is paid mainly by the last layer. If it all falls on a layer of thickness $(V_m/N_A)^{1/3}\approx0.36$ nm, it is about 39 kJ/mol. The equal-pressure estimate for that layer is then about $+4$ kJ/mol even without the data allowance, while the flowing case with the full allowance is still about $-64$ kJ/mol.

None of this gives an etch rate. A negative $\Delta G$ permits the reaction but does not show that its barriers can be crossed at 500 K. The calculation also leaves out side products such as boric acids and boron oxyfluorides, as well as any reaction of HF with the tungsten oxide underneath. The main values are collected in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
Table at 298.15 K: Hf kJ/mol, S J/(mol K), Cp J/(mol K)
  B2O3: -1273.50, 53.97, 62.80
  HF: -273.30, 173.78, 29.14
  BF3: -1136.00, 254.42, 50.50
  H2O: -241.83, 188.84, 33.60
Balanced coefficients B2O3, HF, BF3, H2O: [-1, -6, 2, 3]
Sum over products, Hf: -2997.49 kJ/mol
Sum over products, S: 1075.36 J/(mol K)
Sum over products, Cp: 201.80 J/(mol K)
Sum over reactants, Hf: -2913.30 kJ/mol
Sum over reactants, S: 1096.65 J/(mol K)
Sum over reactants, Cp: 237.64 J/(mol K)
dH at 298.15 K: -84.19 kJ/mol
dS at 298.15 K: -21.29 J/(mol K)
dCp: -35.84 J/(mol K)
dG at 298.15 K: -77.84 kJ/mol
ln(500/298.15): 0.5170
dH at 500 K: -91.42 kJ/mol
dS at 500 K: -39.82 J/(mol K)
-T dS at 500 K: 19.91 kJ/mol
dG at 500 K, constant dCp: -71.51 kJ/mol
  same in kcal/mol: -17.1
dG at 500 K with dCp set to zero: -73.54 kJ/mol
dG at 500 K, Gibbs-Helmholtz integral: -71.51 kJ/mol
dG at 500 K, partition functions: -71.60 kJ/mol
Rough solid Cp used at 500 K: 88 J/(mol K)
Computed S, Cp of HF at 298.15 K: 173.75, 29.10 J/(mol K)
Computed S, Cp of H2O at 298.15 K: 188.72, 33.48 J/(mol K)
Computed S, Cp of BF3 at 298.15 K: 254.47, 50.54 J/(mol K)
Allowed errors: 2.0 kJ/mol in Hf, 0.5 J/(mol K) in S
Worst-case data error in dG: 27.0 kJ/mol
RT at 500 K: 4.157 kJ/mol
Equilibrium constant at 500 K: 3.0e+07
HF pressure: 0.1 Torr; p/p0 = 1.333e-04
dG, all gases at this pressure: -34.4 kJ/mol
dG, each product at 1 % of HF: -130.1 kJ/mol
Equilibrium HF conversion at 0.1 Torr total: 89.1 %
Equilibrium HF conversion at 0.01 Torr total: 84.6 %
Rough glass excess: 18 kJ/mol, 25 J/(mol K)
Shift of dG for glassy B2O3: -5.5 kJ/mol
Film: 1 nm, 0.5 J/m2, 2.5 g/cm3
Molar volume of B2O3: 27.8 cm3/mol
Shift of dG from interface penalty: +13.9 kJ/mol
Equal pressures, data error and interface against: 6.5 kJ/mol
Flowing case, data error and interface against: -89.2 kJ/mol
\end{verbatim}
